Spin-dependent interface resistance between diffusive metals: the Schep formula, applied to Fe/Cr(001)

1. Premises and conventions

A stack of metal layers has cross-section A, and current flows perpendicular to the layers. The two spin channels, σ = ↑ and ↓, are connected in the reservoirs alone: there is no spin flip inside the stack and all magnetisations are collinear. Until section 6 a single channel is treated, and every mode number counts modes of that channel.

(P1) Scattering is elastic and the response linear. Temperature is zero. Scattering probabilities are constant over the bias window.

(P2) Phases between successive scatterers average out, so probabilities are combined instead of amplitudes.

(P3) Every pair of interfaces is separated by a bulk slab that mixes modes completely. A slab with N modes and mean transmission T sends an electron from any incoming mode into each outgoing mode on the far side with probability T/N, and into each outgoing mode on the near side with probability (1 − T)/N. This is the meaning of "diffusive bulk" here.

Metals a and b have N_a and N_b propagating modes at the Fermi energy. With flux-normalised modes, t_mn is the interface amplitude from mode n of a to mode m of b. Define

g = Σ_mn |t_mn|² = Tr t†t = Σ_n T_n,   (1)

where T_n are the eigenvalues of t†t. For a slab the corresponding sum is g = NT.

A mode with occupation f carries the particle current f/h per unit energy, because velocity times one-dimensional density of states per spin equals 1/h. Let J be h times the net particle current per unit energy, counted from left to right.

2. One scatterer

Let a⁺ be the mean occupation of the modes arriving from the left and a⁻ that of the modes leaving to the left. On the right, b⁻ is the mean for arriving modes and b⁺ for leaving modes. With N_l modes on the left and N_r on the right, current conservation reads

J = N_l (a⁺ − a⁻) = N_r (b⁺ − b⁻).   (2)

Claim: for slabs and for interfaces,

J = g (a⁺ − b⁻).   (3)

Slab. Let u_n and w_m be the occupations arriving from left and right. Each mode leaving to the right has occupation

(T/N) Σ_n u_n + ((1 − T)/N) Σ_m w_m = T a⁺ + (1 − T) b⁻.

Hence b⁺ − b⁻ = T (a⁺ − b⁻), and (2) gives J = NT (a⁺ − b⁻), which is (3). The outgoing occupation is the same for every mode, whatever the incoming distribution.

Interface. Its neighbours are slabs or reservoirs, so by the last remark the occupations arriving at it are uniform: a⁺ for every mode of a, b⁻ for every mode of b. Let r and r′ be the reflection matrices on the left and right, and t′ the transmission matrix from right to left. The scattering matrix is unitary, so the squared moduli in each of its rows and columns sum to 1. Summing over the columns of the left modes, and then over the rows of the left modes:

Σ|r|² + Σ|t|² = N_l,
Σ|r|² + Σ|t′|² = N_l.

Therefore Σ|t′|² = Σ|t|² = g. The columns of the right modes then give Σ|r′|² = N_r − g. The total occupation leaving to the right is

N_r b⁺ = g a⁺ + (N_r − g) b⁻.

Subtracting N_r b⁻ and using (2) gives (3). The interface's own outgoing occupations may differ from mode to mode. This does no harm, because the next slab responds to their sum alone.

3. A chain of scatterers

Number the scatterers i = 1 … M and the planes between and outside them j = 0 … M. Plane j has N_j modes, with mean occupations f_j⁺ (right-moving) and f_j⁻ (left-moving). Equations (3) and (2) become

f_{i−1}⁺ − f_i⁻ = J/g_i,
f_j⁺ − f_j⁻ = J/N_j.

Add the first relation over all scatterers and subtract the second over the interior planes j = 1 … M − 1. All interior occupations cancel:

f_0⁺ − f_M⁻ = J [ Σ_i 1/g_i − Σ_{j=1}^{M−1} 1/N_j ].   (4)

The reservoirs differ in electrochemical potential by eV. Inside this window f_0⁺ = 1 and f_M⁻ = 0. The current magnitude is I = (e/h)·J·eV, so

R_total = V/I = (h/e²)/J = (h/e²) [ Σ_i 1/g_i − Σ_{j=1}^{M−1} 1/N_j ].   (5)

4. Sharing out the plane terms

Each interior term 1/N_j belongs to a plane with two neighbours. Give one half to each. The outer planes then lack a half each, which is added and written separately:

R_total = (h/e²)·½(1/N_0 + 1/N_M) + Σ_i R_i,
R_i = (h/e²) [ 1/g_i − ½(1/N_{i−1} + 1/N_i) ].   (6)

The first term is half a Sharvin resistance, h/(e²N), at each end of the stack. The rest is a sum of series resistors.

Why halves? Suppose a fraction s of each plane term went to the left neighbour and 1 − s to the right neighbour. The interface a|b would have the bracket 1/g − (1 − s)/N_a − s/N_b, and its mirror image b|a would have 1/g − (1 − s)/N_b − s/N_a. For N_a ≠ N_b these agree only if s = ½. The halves thus follow from requiring that an interface have the same resistance viewed from either side.

Check on the bulk. For a slab, g = NT and both planes have N modes, so

R_slab = (h/e²)(1/N)(1/T − 1).   (7)

This vanishes for T = 1. Two slabs of the same metal in series have, by summing multiple reflections,

T₁₂ = T₁T₂ / [1 − (1 − T₁)(1 − T₂)], hence 1/T₁₂ − 1 = (1/T₁ − 1) + (1/T₂ − 1).

The resistance (7) of identical slabs therefore grows in proportion to their number. It is the ohmic resistance ρ_σ t/A of a layer of thickness t, with ρ_σ the resistivity of the channel.

5. The Schep formula

For an interface between a and b, (6) reads

R_σ = (h/e²) [ 1/Σ_n T_n − ½(1/N_a + 1/N_b) ],   (8)

with T_n, N_a and N_b taken for spin σ. It is the Landauer resistance of the interface less half the Sharvin resistance of each metal.

Sign. The matrix t†t has at most min(N_a, N_b) non-zero eigenvalues, none above 1. Thus 1/g is at least as large as both 1/N_a and 1/N_b, hence at least their mean, and R_σ ≥ 0.

6. Two spins: AR* and γ

Let ↑ denote the majority and ↓ the minority spin of the ferromagnet. Define

AR* = A(R_↑ + R_↓)/4,   γ = (R_↓ − R_↑)/(R_↓ + R_↑).   (9)

Solving for the channels:

R_↑ = 2R*(1 − γ),   R_↓ = 2R*(1 + γ).   (10)

For γ = 0 each channel has 2R*, and the two in parallel give R*. This explains the factor 4. Since both R_σ ≥ 0, γ lies between −1 and 1.

Take Cr as unpolarised, with N_Cr modes for either spin. The Cr term cancels in R_↓ − R_↑, so

γ < 0 if and only if 1/g_↑ − 1/(2N_Fe↑) > 1/g_↓ − 1/(2N_Fe↓).   (11)

The sign is thus fixed by the transmissions together with the Fe mode numbers.

7. What a negative γ does

Consider Cr/Fe/Cr/Fe/Cr with two equal Fe layers of thickness t. Write the Fe resistivities as ρ_↑ = 2ρ*(1 − β) and ρ_↓ = 2ρ*(1 + β). One Fe layer with its two interfaces contributes s_σ = ρ_σ t/A + 2R_σ. Everything else, namely the Cr slabs and the outer half-Sharvin terms, is a spin-independent resistance c per channel.

Parallel magnetisations: the channels have 2s_↑ + c and 2s_↓ + c.
Antiparallel magnetisations: both channels have s_↑ + s_↓ + c.

Combining the two channels in parallel in each state and subtracting:

R_AP − R_P = (s_↓ − s_↑)² / [2(s_↑ + s_↓ + c)].   (12)

From (10) and the resistivities,

s_↓ − s_↑ = (4/A)(βρ*t + 2γAR*).   (13)

For β > 0 and γ < 0 the bulk and interface terms oppose each other. The resistance change vanishes at t = −2γAR*/(βρ*).

8. Numerical illustration: a model Fe/Cr(001) interface

All inputs are assumed parameters of a model interface, so the results are the model's. Per unit area and per spin:

Fe majority modes: N_Fe↑/A = 20 nm⁻²
Fe minority modes: N_Fe↓/A = 12 nm⁻²
Cr modes, either spin: N_Cr/A = 15 nm⁻²
Majority transmission sum: g_↑/A = 6 nm⁻²
Minority transmission sum: g_↓/A = 10 nm⁻²

Each transmission sum lies below both mode densities of its channel, as section 5 requires. With h/e² = 25813 Ω, the terms of (8) multiplied by A are:

Majority: Landauer term 4300 Ω nm², half-Sharvin terms together 1510 Ω nm², so AR_↑ = 2800 Ω nm².
Minority: Landauer term 2580 Ω nm², half-Sharvin terms together 1940 Ω nm², so AR_↓ = 645 Ω nm².

Definitions (9) then give

AR* = 860 Ω nm²,   γ = −0.625.

The majority channel is the more resistive one, so γ is negative. Using the Landauer terms alone in (9) would give γ = −0.250. In this model, subtracting the half-Sharvin terms keeps the sign and increases the magnitude of the asymmetry.